# Ito subtraction and squared-slope growth in the lattice Kardar-Parisi-Zhang equation: a numerical check

```python
"""
Result under test: lattice KPZ growth and the Ito term of its Cole-Hopf logarithm.

Ring of N sites, spacing a, length L = N*a. Ito equation for Z = exp(g*h):
  dZ_i = (nu/a^2)*(Z_{i+1}+Z_{i-1}-2 Z_i) dt + g*sqrt(2D/a)*Z_i dW_i
h: height, nu: smoothing, lam: KPZ coefficient, 2D: noise covariance,
g = lam/(2 nu), c = lam*D/(2 nu a), eps = g^2*a*D/nu, p_i = Z_i/sum(Z).
Claims:
  the logarithm subtracts the velocity c;
  stationary exponential-slope growth = c*(1-<sum p^2>), net velocity = -c*<sum p^2>;
  for small eps the squared bond slopes give c*(1-1/N) plus order eps,
  so the parts diverging as 1/a cancel and a finite velocity remains.
"""
import numpy as np
from scipy import constants


def participation_first_order(sites, eps):
    return 1 / sites + eps * (sites**2 - 1) / (12 * sites**2)


def square_growth_first_order(sites, eps):
    """Squared-slope growth divided by c."""
    quartic = eps * (1 - 1 / sites)**2 / 4
    return 1 - participation_first_order(sites, eps) - quartic


def ring_laplacian(sites):
    identity = np.eye(sites)
    return (np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
            - 2 * identity)


def linear_ring_covariance(sites, spacing, nu, noise):
    """Stationary covariance at lam = 0, uniform mode removed."""
    rates, modes = np.linalg.eigh(-nu * ring_laplacian(sites) / spacing**2)
    variances = np.zeros(sites)
    variances[1:] = noise / spacing / rates[1:]
    return (modes * variances) @ modes.T


def two_site_averages(eps):
    """Quadrature over w = g*(h_1-h_2), density exp(-(2/eps) cosh w)."""
    z = 2 / eps
    edge = np.arccosh(1 + 45 / z)
    w = np.linspace(-edge, edge, 4001)
    cosh_minus_one = 2 * np.sinh(w / 2)**2
    weight = np.exp(-z * cosh_minus_one)
    weight /= weight.sum()
    participation = np.sum(weight * (1 + np.tanh(w / 2)**2) / 2)
    exponential_growth = z * np.sum(weight * cosh_minus_one)
    square_growth = np.sum(weight * w**2) / eps
    return participation, exponential_growth, square_growth


def simulate_ring(sites, eps, seed, copies=2000, dt=0.05,
                  burn_time=30.0, run_time=60.0):
    """Symmetric splitting; time unit a^2/nu, velocities divided by c."""
    rng = np.random.default_rng(seed)
    rates, modes = np.linalg.eigh(ring_laplacian(sites))
    half_diffusion = (modes * np.exp(rates * dt / 2)) @ modes.T
    z = np.ones((copies, sites))
    noise_scale = np.sqrt(2 * eps * dt)
    burn_steps = round(burn_time / dt)
    run_steps = round(run_time / dt)
    samples = []
    noise_sum = 0.0
    log_start = 0.0
    for step in range(burn_steps + run_steps):
        if step == burn_steps:
            log_start = np.log(z).mean()
        kick = noise_scale * rng.standard_normal((copies, sites))
        z = z @ half_diffusion
        z *= np.exp(kick - eps * dt)
        z = z @ half_diffusion
        if step >= burn_steps:
            # The average kick has mean zero; removing it lowers sampling noise.
            noise_sum += kick.mean()
            if step % 5 == 0:
                p = z / z.sum(axis=1, keepdims=True)
                difference = np.log(np.roll(z, -1, axis=1) / z)
                samples.append((
                    np.mean(np.sum(p**2, axis=1)),
                    np.mean(2 * np.cosh(difference) - 2) / eps,
                    np.mean(difference**2) / eps))
    log_change = np.log(z).mean() - log_start - noise_sum
    net = log_change / (run_steps * dt * eps)
    return (*np.mean(samples, axis=0), net)


# ---- Ito drift from the average logarithm of one small Ito step ----
nodes, weights = np.polynomial.hermite_e.hermegauss(24)
weights = weights / weights.sum()
lam_t, nu_t, noise_t, a_t = 1.3, 0.8, 0.6, 0.5
g_t = lam_t / (2 * nu_t)
amplitude = g_t * np.sqrt(2 * noise_t / a_t)
small_dt = (0.01 / amplitude)**2
drift_measured = np.sum(weights * np.log1p(0.01 * nodes)) / (g_t * small_dt)
drift_formula = -lam_t * noise_t / (2 * nu_t * a_t)
# Next term of the logarithm is 1.5e-4 of the leading one.
assert abs(drift_measured / drift_formula - 1) < 2e-4
print(f"One-step test: Ito drift measured {drift_measured:.6f}, "
      f"formula {drift_formula:.6f} (model units)")

# ---- Two-site ring: quadrature, including strong coupling ----
for eps in (0.02, 0.5, 5.0):
    part, exp_growth, sq_growth = two_site_averages(eps)
    assert abs(exp_growth - (1 - part)) < 1e-9
    if eps == 0.02:
        # Only second-order terms in eps are omitted.
        assert abs(part - participation_first_order(2, eps)) < eps**2 / 4
        assert abs(sq_growth - square_growth_first_order(2, eps)) < eps**2 / 4
    print(f"Two sites, eps={eps:g}: sum p^2={part:.6f}, "
          f"exp growth/c={exp_growth:.6f}, square growth/c={sq_growth:.6f}")

# ---- Longer rings: stochastic simulation ----
runs = {}
for name, sites, eps, seed in (("weak", 8, 0.1, 11),
                               ("coarse", 8, 0.5, 12),
                               ("fine", 16, 0.25, 13)):
    part, exp_growth, sq_growth, net = simulate_ring(sites, eps, seed)
    runs[name] = (part, exp_growth, sq_growth, net)
    part_pred = participation_first_order(sites, eps)
    sq_pred = square_growth_first_order(sites, eps)
    # Sampling and time-step errors are a few thousandths.
    assert abs(net + part) < 0.008
    assert abs(exp_growth - (1 - part)) < 0.012
    # Allowance for omitted eps^2 terms plus sampling and time-step errors.
    assert abs(part - part_pred) < 0.05 * eps**2 + 0.004
    assert abs(sq_growth - sq_pred) < 0.4 * eps**2 + 0.008
    print(f"Simulation {name}: N={sites}, eps={eps:g}, eps*N={eps*sites:g}")
    print(f"  sum p^2: measured {part:.4f}, first order {part_pred:.4f}")
    print(f"  growth/c: exponential {exp_growth:.4f}, squares {sq_growth:.4f}, "
          f"first-order squares {sq_pred:.4f}")
    print(f"  net velocity/c: {net:.4f}")
# Halving a at fixed length and coefficients doubles c.
net_coarse = runs["coarse"][3]
net_fine = 2 * runs["fine"][3]
assert abs(net_fine - net_coarse) < 0.02
print(f"Same ring, net velocity in units of coarse c: "
      f"coarse {net_coarse:.4f}, fine {net_fine:.4f}")

# ---- Worked example: step exchanging atoms with a reservoir ----
# Stiffness, mobility and atom area are rough values for Si(111) near 900 C.
# The squared-slope velocity needs the reservoir. Real silicon keeps nearly all
# deposited atoms there, so conservation fixes the mean step speed and the
# velocities below do not describe its growth.
temperature = 1173.0       # K
stiffness = 0.3            # eV/nm, rough
mobility = 5.0e4           # nm^3/s, rough
terrace = 100.0            # nm
layer_rate = 1.0           # bilayers/s
cell = 4.0                 # nm, coarse-graining length
length = 400.0             # nm
atom_area = 0.064          # nm^2 per atom in a bilayer, rough
anisotropy = 0.02          # trial threefold modulation, mean step direction fastest
thermal_energy = constants.k * temperature / constants.e
nu = mobility * stiffness / thermal_energy
noise = mobility
lam = layer_rate * terrace
g = lam / (2 * nu)
print(f"Example inputs: T={temperature:.0f} K, stiffness={stiffness:g} eV/nm, "
      f"mobility={mobility:.1e} nm^3/s")
print(f"  terrace={terrace:g} nm, deposition={layer_rate:g} bilayer/s, "
      f"a={cell:g} nm, L={length:g} nm")
print(f"  k_B T={thermal_energy:.4f} eV, nu={nu:.4e} nm^2/s, "
      f"D={noise:.1e} nm^3/s, lambda={lam:g} nm/s")
print(f"  D/nu={noise/nu:.4f} nm, g={g:.4e} 1/nm")

for spacing in (2.0, 4.0, 8.0):
    sites = round(length / spacing)
    covariance = linear_ring_covariance(sites, spacing, nu, noise)
    bond_variance = 2 * (covariance[0, 0] - covariance[0, 1]) / spacing**2
    centred_variance = (covariance[0, 0] - covariance[0, 2]) / (2 * spacing**2)
    c = lam * noise / (2 * nu * spacing)
    eps = g**2 * spacing * noise / nu
    square_velocity = lam * bond_variance / 2
    centred_velocity = lam * centred_variance / 2
    assert np.isclose(square_velocity, c * (1 - 1 / sites), rtol=1e-8)
    assert np.isclose(centred_velocity, c * (1 - 2 / sites) / 2, rtol=1e-8)
    assert np.isclose(covariance[0, 0], spacing * noise / nu
                      * (sites**2 - 1) / (12 * sites), rtol=1e-8)
    finite_size = -lam * noise / (2 * nu * length)
    nonlinear = -lam**3 * noise**2 / (96 * nu**4) * (1 - 1 / sites**2)
    assert np.isclose(finite_size + nonlinear,
                      -c * participation_first_order(sites, eps), rtol=1e-10)
    print(f"a={spacing:g} nm, N={sites}: c={c:.5f} nm/s, "
          f"linear-state squares={square_velocity:.5f} nm/s")
    print(f"  squares minus c={square_velocity-c:.5f} nm/s, "
          f"centred squares={centred_velocity:.5f} nm/s")
    if spacing == cell:
        slope_variance = bond_variance
        width = np.sqrt(covariance[0, 0])
        print(f"  c={c*3.6:.4f} um/h, eps={eps:.4e}, eps*N={eps*sites:.4e}")
        print(f"  remainder: length part {finite_size:.5f} nm/s, "
              f"nonlinear part {nonlinear:.4e} nm/s")

# ---- Effects neglected by the model, for these same inputs ----
# The higher-slope correction uses the Gaussian slopes of the linear state.
# One-sided terrace diffusion is destabilizing. Its ratio to nu applies only with
# the reservoir: if all atoms are kept, smoothing is of fourth order in the
# wavenumber and the destabilizing term wins at long enough wavelengths.
slopes = np.sqrt(slope_variance) * nodes
full_growth = np.sum(weights * (np.sqrt(1 + slopes**2) - 1))
slope_error = full_growth / (slope_variance / 2) - 1


def projected_speed(slope):
    angle = np.arctan(slope)
    return (1 + anisotropy * np.cos(3 * angle)) * np.sqrt(1 + slope**2)


delta = 1e-3
lambda_ratio = ((projected_speed(delta) - 2 * projected_speed(0.0)
                 + projected_speed(-delta)) / delta**2 / projected_speed(0.0))
assert np.isclose(lambda_ratio, (1 - 8 * anisotropy) / (1 + anisotropy),
                  rtol=1e-4)
shot_ratio = lam * atom_area / (2 * noise)
diffusion_ratio = lam * terrace / 2 / nu
print(f"Neglected: bond slope variance={slope_variance:.5f}, "
      f"higher slopes change growth by {100*slope_error:.2f} %")
print(f"  {100*anisotropy:g} % threefold speed modulation changes lambda/speed "
      f"by {100*(lambda_ratio-1):.2f} %")
print(f"  atom area={atom_area:g} nm^2, shot noise/thermal noise={shot_ratio:.3e}")
print(f"  one-sided terrace diffusion/reservoir-model nu={100*diffusion_ratio:.2f} %")
print(f"  step width={width:.3f} nm, width/terrace={100*width/terrace:.2f} %")

print("done: every assertion held")
```

Printed output:

```
One-step test: Ito drift measured -0.975146, formula -0.975000 (model units)
Two sites, eps=0.02: sum p^2=0.501238, exp growth/c=0.498762, square growth/c=0.497527
Two sites, eps=0.5: sum p^2=0.525498, exp growth/c=0.474502, square growth/c=0.449843
Two sites, eps=5: sum p^2=0.616044, exp growth/c=0.383956, square growth/c=0.285286
Simulation weak: N=8, eps=0.1, eps*N=0.8
  sum p^2: measured 0.1331, first order 0.1332
  growth/c: exponential 0.8667, squares 0.8489, first-order squares 0.8477
  net velocity/c: -0.1309
Simulation coarse: N=8, eps=0.5, eps*N=4
  sum p^2: measured 0.1625, first order 0.1660
  growth/c: exponential 0.8315, squares 0.7613, first-order squares 0.7383
  net velocity/c: -0.1638
Simulation fine: N=16, eps=0.25, eps*N=4
  sum p^2: measured 0.0827, first order 0.0833
  growth/c: exponential 0.9137, squares 0.8678, first-order squares 0.8618
  net velocity/c: -0.0826
Same ring, net velocity in units of coarse c: coarse -0.1638, fine -0.1652
Example inputs: T=1173 K, stiffness=0.3 eV/nm, mobility=5.0e+04 nm^3/s
  terrace=100 nm, deposition=1 bilayer/s, a=4 nm, L=400 nm
  k_B T=0.1011 eV, nu=1.4840e+05 nm^2/s, D=5.0e+04 nm^3/s, lambda=100 nm/s
  D/nu=0.3369 nm, g=3.3694e-04 1/nm
a=2 nm, N=200: c=8.42344 nm/s, linear-state squares=8.38133 nm/s
  squares minus c=-0.04212 nm/s, centred squares=4.16960 nm/s
a=4 nm, N=100: c=4.21172 nm/s, linear-state squares=4.16960 nm/s
  squares minus c=-0.04212 nm/s, centred squares=2.06374 nm/s
  c=15.1622 um/h, eps=1.5301e-07, eps*N=1.5301e-05
  remainder: length part -0.04212 nm/s, nonlinear part -5.3696e-08 nm/s
a=8 nm, N=50: c=2.10586 nm/s, linear-state squares=2.06374 nm/s
  squares minus c=-0.04212 nm/s, centred squares=1.01081 nm/s
Neglected: bond slope variance=0.08339, higher slopes change growth by -5.27 %
  2 % threefold speed modulation changes lambda/speed by -17.65 %
  atom area=0.064 nm^2, shot noise/thermal noise=6.400e-05
  one-sided terrace diffusion/reservoir-model nu=3.37 %
  step width=3.351 nm, width/terrace=3.35 %
done: every assertion held
```
